# Thermal rectification by two joined segments and the resistance-matching optimum: a numerical check

```python
"""Thermal rectification of two segments in series.

Result under test: with k_i = k_i0*(1 + b_i*(T - T0)) and terminals at T0 +/- u,
    J_forward/J_reverse = 1 + (b1 - b2)*r1*r2*(2u) + second order,
and r1 = r2 = 1/2 is the exact optimum at fixed materials, T0 and u.
Symbols: b_i relative slope (1/K) at the mean temperature T0; r_i fraction of
the total resistance at T0; 2u full bias; forward = terminal of segment 1 hot;
theta = joint temperature minus T0; negative u means reversed bias.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

NODES, WEIGHTS = np.polynomial.legendre.leggauss(20)


def integral(func, low, high):
    half = 0.5 * (high - low)
    return half * np.dot(WEIGHTS, func(0.5 * (high + low) + half * NODES))


def solve(k1, k2, r1, u):
    """Return J*R and theta from numerical flux continuity at the joint."""
    r2 = 1.0 - r1

    def mismatch(theta):
        return r2 * integral(k1, theta, u) - r1 * integral(k2, -u, theta)

    theta = brentq(mismatch, -abs(u), abs(u), xtol=1e-14, rtol=1e-15)
    return integral(k1, theta, u) / r1, theta


def log_ratio(k1, k2, r1, u):
    return np.log(solve(k1, k2, r1, u)[0] / -solve(k1, k2, r1, -u)[0])


def linear(b):
    return lambda theta: 1.0 + b * theta


def closed_form(b1, b2, r1, u):
    """J*R and theta from the derived quadratic equation."""
    delta = 1.0 - 2.0 * r1
    mix = (1.0 - r1) * b1 + r1 * b2
    root = np.sqrt(1.0 + 2.0 * mix * delta * u + (mix * u)**2)
    theta = (2.0 * delta * u + mix * u**2) / (1.0 + root)
    return 2.0 * u + 0.5 * (b1 - b2) * (u**2 - theta**2), theta


def march(flux, start, layers, steps=60):
    """Integrate dT/dx = -J/k(T) through layers (length, k) by Runge-Kutta."""
    temp = start
    for length, k in layers:
        h = length / steps
        for _ in range(steps):
            s1 = -flux / k(temp)
            s2 = -flux / k(temp + 0.5 * h * s1)
            s3 = -flux / k(temp + 0.5 * h * s2)
            s4 = -flux / k(temp + h * s3)
            temp += h * (s1 + 2 * s2 + 2 * s3 + s4) / 6.0
    return temp


# --- closed forms and derivative identity, strongly nonlinear cases, u = 1
rng = np.random.default_rng(4)
for _ in range(40):
    b1, b2 = rng.uniform(-0.9, 0.9, 2)
    r1 = rng.uniform(0.1, 0.9)
    for u in (1.0, -1.0):
        numeric = solve(linear(b1), linear(b2), r1, u)
        assert np.allclose(numeric, closed_form(b1, b2, r1, u), atol=1e-10)
        step = 1e-4  # step in delta = r2 - r1
        up = solve(linear(b1), linear(b2), r1 - step / 2, u)[0]
        down = solve(linear(b1), linear(b2), r1 + step / 2, u)[0]
        slope = np.log(up / down) / (2 * step)
        mix = (1 - r1) * b1 + r1 * b2
        theta = numeric[1]
        assert abs(slope + (b1 - b2) * theta / (2 * (1 + mix * theta))) < 1e-5

# --- exact optimum at equal resistances, and its closed value
for b1, b2 in ((0.8, -0.6), (0.9, 0.2), (-0.1, -0.85), (0.3, 0.9)):
    sign = np.sign(b1 - b2)

    def strength(r1):
        return sign * log_ratio(linear(b1), linear(b2), r1, 1.0)

    best = minimize_scalar(lambda r: -strength(r), bounds=(0.02, 0.98),
                           method="bounded", options={"xatol": 1e-8})
    assert abs(best.x - 0.5) < 1e-4
    changes = np.diff([strength(r) for r in np.linspace(0.05, 0.95, 19)])
    assert np.all(changes[:9] > 0) and np.all(changes[9:] < 0)
    x = (b1 - b2) / (2 * (1 + np.sqrt(1 + ((b1 + b2) / 2)**2)))
    assert abs(sign * np.log((1 + x) / (1 - x)) - strength(0.5)) < 1e-10

# --- worked example: glass (segment 1) and germanium (segment 2)
T0, bias = 300.0, 40.0
u = bias / 2
k_glass, k_ge = 1.2, 60.0            # W/(m K), rough
n_glass, n_ge = 0.3, -1.25           # local power-law exponents, rough
L_glass, L_ge = 40e-6, 2e-3          # m
b1, b2 = n_glass / T0, n_ge / T0
R1, R2 = L_glass / k_glass, L_ge / k_ge
R = R1 + R2
r1 = R1 / R
lin1, lin2 = linear(b1), linear(b2)


def pow1(theta):
    return (1 + theta / T0)**n_glass


def pow2(theta):
    return (1 + theta / T0)**n_ge


JR_f, theta_f = solve(lin1, lin2, r1, u)
JR_r, theta_r = solve(lin1, lin2, r1, -u)
J_f, J_r = JR_f / R, -JR_r / R
ratio = J_f / J_r
leading = 1 + (b1 - b2) * r1 * (1 - r1) * bias
assert abs(theta_f - theta_r) < 1e-10
assert abs(ratio - leading) < ((b1 - b2) * bias / 4)**2

# Fourier's law marched with these fluxes must end at the cold terminal
glass = (L_glass, lambda T: k_glass * (1 + b1 * (T - T0)))
ge = (L_ge, lambda T: k_ge * (1 + b2 * (T - T0)))
assert abs(march(J_f, T0 + u, [glass, ge]) - (T0 - u)) < 1e-6
assert abs(march(J_r, T0 + u, [ge, glass]) - (T0 - u)) < 1e-6

# --- order of the error: curved k(T), unequal resistances
r_test = 0.3


def residual(full_bias, use_log):
    first = (b1 - b2) * r_test * (1 - r_test) * full_bias
    value = log_ratio(pow1, pow2, r_test, full_bias / 2)
    return (value if use_log else np.expm1(value)) - first


order_log = np.log2(abs(residual(20.0, True) / residual(10.0, True)))
order_ratio = np.log2(abs(residual(4.0, False) / residual(2.0, False)))
assert abs(order_log - 3) < 0.05
assert abs(order_ratio - 2) < 0.1


def cold_residual(full_bias):
    """Slopes and resistance fractions referred to a fixed cold end."""
    half = full_bias / 2
    value = log_ratio(lambda t: 1 + b1 * (t + half),
                      lambda t: 1 + b2 * (t + half), r_test, half)
    return value - (b1 - b2) * r_test * (1 - r_test) * full_bias


order_cold = np.log2(abs(cold_residual(4.0) / cold_residual(2.0)))
assert abs(order_cold - 2) < 0.1

# --- neglected effects for the example's own numbers
ratio_curved = np.exp(log_ratio(pow1, pow2, r1, u))
best_curved = minimize_scalar(lambda r: -log_ratio(pow1, pow2, r, u),
                              bounds=(0.1, 0.9), method="bounded",
                              options={"xatol": 1e-8}).x
assert abs(best_curved - 0.5) < 0.02

R_contact = 1e-6                     # m^2 K/W, rough bonded joint
contact = (R_contact, lambda T: 1.0)  # equivalent layer with k = 1 W/(m K)


def contact_flux(first, second):
    layers = [contact, first, contact, second, contact]
    return brentq(lambda J: march(J, T0 + u, layers) - (T0 - u),
                  0.7 * bias / R, 1.2 * bias / R, xtol=1e-6, rtol=1e-13)


ratio_contact = contact_flux(glass, ge) / contact_flux(ge, glass)
loss_contact = 1 - (ratio_contact - 1) / (ratio - 1)
assert 0 < loss_contact < 0.2

width, h_air = 10e-3, 10.0           # m; W/(m^2 K), rough still air
h_rad = 4 * constants.sigma * T0**3
side_loss = (h_air + h_rad) * 4 * (L_glass + L_ge) / width * u / J_r
assert side_loss < 0.1 * (ratio - 1)
long_path = 10e-6                    # m, rough long phonon path in Ge
knudsen = long_path / L_ge

r1_cold = (1 - b1 * u) / ((1 - b1 * u) + (1 - b2 * u))
ratio_cold = np.exp(log_ratio(lin1, lin2, r1_cold, u))
assert ratio_cold < ratio

print(f"terminal temperatures: {T0 + u:.0f} K and {T0 - u:.0f} K")
print(f"mean temperature: {T0:.0f} K, full bias: {bias:.0f} K")
print(f"glass: k = {k_glass:.1f} W/(m K), thickness = {L_glass*1e6:.0f} um")
print(f"germanium: k = {k_ge:.0f} W/(m K), length = {L_ge*1e3:.1f} mm")
print(f"power-law exponents: glass {n_glass:.2f}, germanium {n_ge:.2f}")
print(f"b1 (glass) = {b1:.6f} 1/K, b2 (germanium) = {b2:.6f} 1/K")
print(f"b1 - b2 = {b1 - b2:.6f} 1/K")
print(f"R1 = {R1:.4e} m^2 K/W, R2 = {R2:.4e} m^2 K/W")
print(f"total R = {R:.4e} m^2 K/W, r1 = {r1:.4f}, r2 = {1 - r1:.4f}")
print(f"flux with constant k: {bias / R / 1e4:.3f} W/cm^2")
print(f"forward flux (glass hot): {J_f / 1e4:.3f} W/cm^2")
print(f"reverse flux (germanium hot): {J_r / 1e4:.3f} W/cm^2")
print(f"joint temperature forward: {T0 + theta_f:.3f} K")
print(f"joint temperature reverse: {T0 + theta_r:.3f} K")
print(f"flux ratio, leading order: {leading:.5f}")
print(f"flux ratio, linear k solved fully: {ratio:.5f}")
print("ratio against bias (equal resistances): leading, full")
for full in (10.0, 20.0, 40.0, 80.0):
    value = np.exp(log_ratio(lin1, lin2, r1, full / 2))
    print(f"  bias {full:.0f} K: {1 + (b1-b2)*r1*(1-r1)*full:.5f}, {value:.5f}")
print("ratio against germanium length (bias 40 K): r1, leading, full")
for length in (0.5e-3, 1e-3, 2e-3, 4e-3, 8e-3):
    part = R1 / (R1 + length / k_ge)
    value = np.exp(log_ratio(lin1, lin2, part, u))
    first = 1 + (b1 - b2) * part * (1 - part) * bias
    print(f"  {length*1e3:.1f} mm: {part:.4f}, {first:.5f}, {value:.5f}")
print(f"error order of log ratio, curved k: {order_log:.3f}")
print(f"error order of ratio itself, curved k: {order_ratio:.3f}")
print(f"error order with cold-end reference: {order_cold:.3f}")
print(f"ratio with power-law k(T): {ratio_curved:.5f}")
print(f"optimal r1 with power-law k(T): {best_curved:.5f}")
print(f"matched at cold end: r1 at mean = {r1_cold:.4f}")
print(f"matched at cold end: ratio = {ratio_cold:.5f}")
print(f"each of three contacts: {R_contact:.1e} m^2 K/W")
print(f"ratio with contacts: {ratio_contact:.5f}")
print(f"loss of (ratio - 1) by contacts: {100 * loss_contact:.2f} %")
print(f"square column width: {width * 1e3:.0f} mm")
print(f"side coefficients: air {h_air:.0f}, radiation {h_rad:.2f} W/(m^2 K)")
print(f"bound on side loss / flux: {100 * side_loss:.4f} %")
print(f"long phonon path in germanium: {long_path * 1e6:.0f} um")
print(f"long phonon path / germanium length: {knudsen:.4f}")
print("tests ok")
```

Output:

```
terminal temperatures: 320 K and 280 K
mean temperature: 300 K, full bias: 40 K
glass: k = 1.2 W/(m K), thickness = 40 um
germanium: k = 60 W/(m K), length = 2.0 mm
power-law exponents: glass 0.30, germanium -1.25
b1 (glass) = 0.001000 1/K, b2 (germanium) = -0.004167 1/K
b1 - b2 = 0.005167 1/K
R1 = 3.3333e-05 m^2 K/W, R2 = 3.3333e-05 m^2 K/W
total R = 6.6667e-05 m^2 K/W, r1 = 0.5000, r2 = 0.5000
flux with constant k: 60.000 W/cm^2
forward flux (glass hot): 61.550 W/cm^2
reverse flux (germanium hot): 58.450 W/cm^2
joint temperature forward: 299.683 K
joint temperature reverse: 299.683 K
flux ratio, leading order: 1.05167
flux ratio, linear k solved fully: 1.05302
ratio against bias (equal resistances): leading, full
  bias 10 K: 1.01292, 1.01300
  bias 20 K: 1.02583, 1.02617
  bias 40 K: 1.05167, 1.05302
  bias 80 K: 1.10333, 1.10885
ratio against germanium length (bias 40 K): r1, leading, full
  0.5 mm: 0.8000, 1.03307, 1.03367
  1.0 mm: 0.6667, 1.04593, 1.04701
  2.0 mm: 0.5000, 1.05167, 1.05302
  4.0 mm: 0.3333, 1.04593, 1.04700
  8.0 mm: 0.2000, 1.03307, 1.03362
error order of log ratio, curved k: 3.001
error order of ratio itself, curved k: 2.009
error order with cold-end reference: 2.001
ratio with power-law k(T): 1.05309
optimal r1 with power-law k(T): 0.49944
matched at cold end: r1 at mean = 0.4750
matched at cold end: ratio = 1.05289
each of three contacts: 1.0e-06 m^2 K/W
ratio with contacts: 1.04994
loss of (ratio - 1) by contacts: 5.82 %
square column width: 10 mm
side coefficients: air 10, radiation 6.12 W/(m^2 K)
bound on side loss / flux: 0.0450 %
long phonon path in germanium: 10 um
long phonon path / germanium length: 0.0050
tests ok
```
